\section*{Why a Large Interface-Trap Density Barely Changes the Conductance Peak}

\section{A reading that is wrong by a factor of thirteen}

Suppose that the height of a conductance peak, measured at the gate of a metal--oxide--semiconductor capacitor, is converted directly into an interface-trap density. In the example below the true density is $5\times10^{13}$ cm$^{-2}$ eV$^{-1}$, and the conversion returns $3.9\times10^{12}$. If the true density doubles, the converted value rises by 8\%. A poor interface can thus pass for a moderate one.

The traps have not stopped dissipating energy. The oxide lies in series with them. When their capacitance greatly exceeds that of the oxide, little of the gate's ac voltage reaches them at frequencies they can follow. At higher frequencies more of it does, but the traps then respond only in part. An exact correction for the oxide exists, so with perfect data nothing would be lost. The raw peak, however, has become nearly independent of the trap density, and the correction has become very sensitive to the oxide capacitance it is given.

\section{The trap response}

The algebra uses atomic units, with $e=\hbar=m_e=4\pi\varepsilon_0=1$. Capacitances and conductances are per unit area, and small signals vary as $e^{i\omega t}$. Consider an n-type semiconductor in depletion whose interface traps exchange electrons with the conduction band. Let $f$ be the occupation of a trap at energy $E$, $n_s$ the electron density at the surface, $c$ the capture coefficient, taken as independent of $E$, and $e_n$ the emission rate:
\begin{equation}
\frac{df}{dt}=c\,n_s(1-f)-e_n f .
\end{equation}
In equilibrium the two terms cancel, so $e_n=c\,n_s(1-f_0)/f_0$, where $f_0$ is the Fermi function.

A small surface potential $\delta\psi$ changes $n_s$ by $n_s\,\delta\psi/kT$. It leaves $e_n$ alone, because the trap's depth below the local band edge is unchanged. To first order,
\begin{equation}
i\omega\,\delta f=c\,n_s(1-f_0)\frac{\delta\psi}{kT}-(c\,n_s+e_n)\,\delta f .
\end{equation}
The equilibrium condition gives $c\,n_s+e_n=c\,n_s/f_0$. Multiplying by $\tau f_0$, with $\tau=1/(c\,n_s)$, yields
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,\frac{\delta\psi}{kT}.
\end{equation}

Let the density $D_{it}$ be constant over the few $kT$ around the Fermi level where $f_0(1-f_0)$ matters. Since $df_0=-f_0(1-f_0)\,dE/kT$, the integral over energy becomes an integral over $f_0$ from 0 to 1. The trapped charge per unit $\delta\psi$ is $C_{it}F(x)$, with $C_{it}=D_{it}$ (in ordinary units $e^2D_{it}$), $x=\omega\tau$ and
\begin{equation}
F(x)=\int_0^1\frac{df_0}{1+ixf_0}=\frac{\ln(1+ix)}{ix}
=\frac{\arctan x}{x}-i\,\frac{\ln(1+x^2)}{2x}.
\end{equation}
The negative imaginary part is the loss. It is largest where $2x^2/(1+x^2)=\ln(1+x^2)$, that is at $x=1.98$, where it equals 0.402. The true trap conductance $G_p$ therefore satisfies
\begin{equation}
(G_p/\omega)_{\max}=0.402\,C_{it},
\end{equation}
which is proportional to $D_{it}$ without limit. The saturation must come from the rest of the circuit.

\section{What the oxide does}

The depletion capacitance $C_D$ is in parallel with the traps, so the complex capacitance behind the oxide is $C_s=C_D+C_{it}F$. The oxide, $C_{ox}=\kappa/(4\pi t)$ for thickness $t$ and relative permittivity $\kappa$, is in series with it. Write the measured admittance divided by $i\omega$ as $C_m=C_{p,m}-iG_m/\omega$, and let $A=C_{ox}+C_D$. Then
\begin{equation}
C_m=\frac{C_{ox}C_s}{C_{ox}+C_s}=C_{ox}-\frac{C_{ox}^2}{A+C_{it}F}.
\label{cm}
\end{equation}
Taking the negative imaginary part, with $-\mathrm{Im}\,C_s=G_p/\omega$, gives
\begin{equation}
\frac{G_m}{\omega}=\frac{G_p}{\omega}\left|\frac{C_{ox}}{C_{ox}+C_s}\right|^2 .
\label{power}
\end{equation}
The last factor is the squared fraction of the gate voltage that appears across the semiconductor. The equation says that power delivered at the gate is power dissipated in the traps. At fixed frequency and large $D_{it}$, $G_p$ grows as $D_{it}$ while the squared voltage falls as $1/D_{it}^2$. The measured loss then falls as $1/D_{it}$.

The instrument can follow the peak to another frequency, but this has a limit too. Write $C_{it}F=a-ib$. Any sum of relaxations with positive weights has $a\ge0$ and $b\ge0$, and from (\ref{cm})
\begin{equation}
\frac{G_m}{\omega}=\frac{C_{ox}^2\,b}{(A+a)^2+b^2}.
\label{loss}
\end{equation}
Because $(A+a)^2+b^2\ge 2(A+a)b$,
\begin{equation}
\frac{G_m}{\omega}\le\frac{C_{ox}^2}{2(A+a)}\le\frac{C_{ox}^2}{2A}\le\frac{C_{ox}}{2}.
\label{ceiling}
\end{equation}
The trap density has dropped out. The ceiling in terms of $A$ is approached when the traps act as a pure resistor ($a\to0$) matched to the surrounding capacitance ($b=A$). Neither more traps nor another distribution of their time constants can exceed it, as long as the traps lie at the interface, behind the whole oxide.

This was tested on 300 random networks of one to six resistor--capacitor branches, with branch capacitances from $10^{-2}$ to $10^4$ $\mu$F/cm$^2$ and time constants spread over six decades. The highest loss found was 0.9999 of the ceiling.

\section{Two ways of reaching the ceiling}

If all traps share one time constant, $F=1/(1+ix)$, and (\ref{cm}) gives
\begin{equation}
\frac{G_m}{\omega}=C_{ox}^2\,\mathrm{Im}\frac{1+ix}{A+C_{it}+iAx}
=\frac{C_{ox}^2C_{it}\,x}{(A+C_{it})^2+A^2x^2}.
\end{equation}
The maximum over $x$ lies where the two terms of the denominator are equal:
\begin{equation}
x=1+\frac{C_{it}}{A},\qquad
\left(\frac{G_m}{\omega}\right)_{\max}=\frac{C_{ox}^2}{2A}\,\frac{C_{it}}{A+C_{it}} .
\end{equation}
For $C_{it}\ll A$ the height is proportional to $C_{it}$. For $C_{it}\gg A$ it is constant, and the trap density shows in the peak frequency instead. That helps little when $\tau$ is unknown. With $y=\omega\tau/C_{it}$, the loss for $C_{it}\gg A$ becomes $C_{ox}^2\,y/(1+A^2y^2)$, which contains the traps through $C_{it}/\tau$ alone. Many slow traps and fewer fast ones then give the same curve.

The continuum approaches the ceiling more slowly. Let $r=a/b=2\arctan x/\ln(1+x^2)$. Dividing the denominator of (\ref{loss}) by $b$ gives
\begin{equation}
\frac{A^2}{b}+2Ar+(1+r^2)b\;\ge\;2A\left(r+\sqrt{1+r^2}\right),
\end{equation}
since a sum of two positive terms is at least twice the root of their product. Hence at every frequency
\begin{equation}
\frac{G_m}{\omega}\le\frac{C_{ox}^2}{2A}\,\frac{1}{r+\sqrt{1+r^2}} .
\label{phase}
\end{equation}
For $C_{it}\gg A$ the peak lies at large $x$, where $r\simeq\pi/(2\ln x)$ hardly changes while $b$ passes through its best value, so the peak nearly attains this bound. As $r$ vanishes only logarithmically, the peak keeps creeping upwards.

\section{How much the signal still says}

A useful measure of sensitivity is the relative change of signal per relative change of $D_{it}$. At fixed frequency let $z=C_{it}F$. The loss is proportional to $C_{it}/|A+z|^2$, so
\begin{equation}
S=\frac{d\ln(G_m/\omega)}{d\ln C_{it}}
=1-2\,\mathrm{Re}\frac{z}{A+z}
=\frac{A^2-|z|^2}{|A+z|^2}.
\label{sens}
\end{equation}
The last step uses $|A+z|^2=A^2+2A\,\mathrm{Re}\,z+|z|^2$. The formula also holds for the peak height, evaluated at the peak frequency: the peak moves as $D_{it}$ changes, but the loss is stationary in frequency there, so the shift does not contribute to first order.

At fixed frequency $S$ changes sign at $C_{it}=A/|F|$. Below this value more traps give more signal; above it they give less. Writing the loss as
\begin{equation}
\frac{G_m}{\omega}=\frac{C_{ox}^2\,(-\mathrm{Im}F)}{A^2/C_{it}+2A\,\mathrm{Re}F+|F|^2C_{it}}
\end{equation}
shows that it is unchanged when $C_{it}$ is replaced by $A^2/(|F|^2C_{it})$. Except at the turnover itself, one reading of $G_m$ at one frequency therefore belongs to two trap densities.

\section{An example with numbers}

Take 8 nm of Al$_2$O$_3$ with $\kappa=8.5$ on n-type In$_{0.53}$Ga$_{0.47}$As at 300 K, doped to $N=10^{17}$ cm$^{-3}$. These are rough typical values. In ordinary units $C_{ox}=\kappa\varepsilon_0/t=0.941$ $\mu$F/cm$^2$. With the surface Fermi level 0.30 eV below the conduction band, the band bending is $\psi_b=0.279$ eV. Integrating Poisson's equation once over the depletion layer gives the charge $\sqrt{2\varepsilon_sN(\psi_b-kT)}$, where $\varepsilon_s$ is the semiconductor permittivity and $-kT$ comes from the electron tail at its edge. Its derivative with respect to the potential $\psi_b/e$ is $C_D=e\sqrt{\varepsilon_sN/[2(\psi_b-kT)]}=0.197$ $\mu$F/cm$^2$. So $A=1.138$ $\mu$F/cm$^2$, and the ceiling is
\begin{equation}
\frac{0.941^2}{2\times1.138}=0.389\ \mu\mathrm{F/cm^2}\quad(1.85\times10^{-3}\ \text{in atomic units}).
\end{equation}
An assumed capture cross-section of $10^{-15}$ cm$^2$ gives $\tau=9.44$ $\mu$s and a true peak at $1.98/(2\pi\tau)=33$ kHz. With everything but $D_{it}$ held fixed, the peak heights in $\mu$F/cm$^2$ are:

\begin{center}
\begin{tabular}{ccccc}
$D_{it}$ (cm$^{-2}$eV$^{-1}$) & $C_{it}/C_{ox}$ & true & raw & $S$ at peak\\
$5\times10^{11}$ & 0.085 & 0.032 & 0.020 & 0.93\\
$5\times10^{12}$ & 0.85 & 0.322 & 0.123 & 0.55\\
$5\times10^{13}$ & 8.5 & 3.22 & 0.250 & 0.14\\
$1\times10^{14}$ & 17 & 6.45 & 0.271 & 0.10
\end{tabular}
\end{center}

From the second row to the third the density rises tenfold and the raw peak only doubles. Dividing 0.250 by 0.402 gives an apparent trap capacitance of 0.62 $\mu$F/cm$^2$, which is the false density of $3.9\times10^{12}$ quoted at the start.

For $5\times10^{13}$ the raw peak lies at 553 kHz, or $x=32.8$, where $r=0.44$. The bound (\ref{phase}) is then 0.65 of the ceiling, and the computed peak is 0.643 of it. If $D_{it}$ and $\tau$ are both doubled, the height changes by 8\% and the frequency by 12\%. The single-time-constant ambiguity thus survives approximately in the continuum.

At the true peak frequency of 33 kHz the fraction of gate voltage reaching the semiconductor is 0.146. By (\ref{power}) the raw loss is about $3.22\times0.146^2\simeq0.07$ $\mu$F/cm$^2$. The turnover there is at $1.0\times10^{13}$ cm$^{-2}$ eV$^{-1}$, and a density of $2.1\times10^{12}$ gives the same reading as $5\times10^{13}$.

The route from trap kinetics to gate signal was tested by integrating the nonlinear occupation equations in time, with a gate amplitude of $0.05\,kT/e$. The cases were $5\times10^{13}$ at $x=1.98$ and at 32.8, and $5\times10^{12}$ at $x=1.98$. The simulated losses differed from the formula by at most 0.007\%.

\section{What the correction can and cannot recover}

Solving (\ref{cm}) for $C_s$ gives the oxide correction and its response to errors:
\begin{align}
C_s&=\frac{C_{ox}C_m}{C_{ox}-C_m},\\
\frac{\partial C_s}{\partial C_m}&=\frac{C_{ox}^2}{(C_{ox}-C_m)^2}=\left(1+\frac{C_s}{C_{ox}}\right)^2,\\
\frac{\partial C_s}{\partial C_{ox}}&=-\frac{C_m^2}{(C_{ox}-C_m)^2}=-\left(\frac{C_s}{C_{ox}}\right)^2 .
\end{align}
The second forms follow from $C_{ox}-C_m=C_{ox}^2/(C_{ox}+C_s)$. This small difference is where the information now sits. For $|C_s|\gg C_{ox}$, a given relative error in $C_{ox}$ produces a relative error in $C_s$ larger by $|C_s|/C_{ox}$.

Not every error is amplified. Let $q=1+C_s/C_{ox}$. A relative error $\epsilon$ in $G_m$ alone changes $C_m$ by $-i\epsilon G_m/\omega$, and hence $G_p/\omega$ by $\epsilon\,\mathrm{Re}(q^2)\,G_m/\omega$. Since (\ref{power}) reads $G_p=|q|^2G_m$, the relative error of $G_p$ is $\epsilon\,\mathrm{Re}(q^2)/|q|^2$, never larger in size than $\epsilon$. For $5\times10^{13}$ at the true peak frequency, an excess of 1\% in $G_m$ gives 0.5\% in $G_p$, but 1\% in the measured capacitance gives 11\%.

An oxide capacitance taken 1\% too high lowers the extracted peak by 1.3\% at $5\times10^{12}$, by 9\% at $5\times10^{13}$ and by 16\% at $10^{14}$. Larger errors act unevenly. With an assumed value $C_{ox}'$, series addition gives for the extracted $C_s'$
\begin{equation}
\frac1{C_s'}=\frac1{C_s}+\frac1{C_{ox}}-\frac1{C_{ox}'} .
\end{equation}
Too large a $C_{ox}'$ leaves part of the series capacitance in place. A value a few per cent too small subtracts too much and brings the right side closer to zero; at $5\times10^{13}$ its low-frequency limit passes through zero near $-10$\%. At $5\times10^{13}$ an error of $+5$\% lowers the extracted peak by 33\%, while $-5$\% doubles it.

\section{Beside a real gate stack}

A density of $5\times10^{13}$ belongs to a poorly passivated III--V interface; good ones are lower by roughly an order of magnitude or more. Of the assumptions, a uniform surface potential is among the least safe. Gaussian fluctuations of $2kT$ rms, averaged behind one common oxide capacitance, lower the true peak from 0.402 to 0.237 $C_{it}$ and the raw peak from 0.250 to 0.189 $\mu$F/cm$^2$. If each region were instead in series with its own part of the oxide, the raw peak would be lower still. A trap density rising by a factor $e$ per 0.1 eV towards the valence band raises the raw peak to 0.287. Both cases are still sums of positive relaxations, so (\ref{ceiling}) holds for them. Traps inside the oxide, at a rough $5\times10^{19}$ cm$^{-3}$ eV$^{-1}$, would add about $5\times10^{12}$ cm$^{-2}$ eV$^{-1}$ over three decades of frequency. That is a tenth of the main density, but as many traps as the whole of the second row. They do not act like added interface traps. With time constants growing exponentially into the oxide from $\tau$, they raise the raw peak of the second row from 0.123 to about 0.14, against 0.17 for the same number at the interface, and that of the main case from 0.250 to 0.251. Since only part of the oxide is in series with them, (\ref{ceiling}) does not bind them: a dense sheet of traps with one time constant, 1 nm inside the oxide, reaches 1.16 times the ceiling.

Losses outside the model circuit are not bound by the ceiling. For $5\times10^{13}$ and the rough inputs used here they are small. A resistance of 20 $\Omega$ in series with a dot 100 $\mu$m wide accounts for a loss of 0.002 $\mu$F/cm$^2$ at 1 MHz, but raises the reading by only about 0.001, because it also takes voltage from the traps. An estimate of tunnelling, with a 2.2 eV barrier, a mass of $0.23\,m_e$ and the field given below, yields about $10^{-4}$ at 1 kHz, but it is exponentially sensitive: 2.0 eV and $0.20\,m_e$ give about 0.1. Hole capture, which acts behind the oxide and so stays under the ceiling, runs at 3\% of the electron rate and raises the raw peak by about 1.5\% if the holes are tied to the bulk; bulk degeneracy, for a parabolic band, shifts the Fermi level by 4 meV. The oxide field is a more serious matter. If $D_{it}$ is the same at all energies passed, moving the surface from flat band to the chosen bias changes it by about 3 MV/cm, a sizeable part of what such films withstand. For $10^{14}$ the change is about 6 MV/cm, where the same tunnelling estimate exceeds the ceiling by orders of magnitude. The last row of the table, and the 8\% quoted at the start, are therefore reached only if the density is that high over a narrower range of energy.

Cooling to 250 K, with $C_D$, the capture cross-section and the surface Fermi level's depth below the band held fixed, brings the raw peak from 553 down to 38 kHz, but its height and its sensitivity to $D_{it}$ stay as they were. What helps both the raw signal and the correction is a smaller ratio $C_{it}/C_{ox}=4\pi tD_{it}/\kappa$, hence a thinner oxide or one of higher permittivity, provided that leakage stays small and the interface itself is unchanged. A larger $C_D$ also raises $S$, which depends on $C_{it}/A$, but it does not make the correction less sensitive to $C_{ox}$. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Inputs: T=300 K, oxide 8 nm, k_ox=8.5, k_s=13.9
Doping 1e+17 cm^-3, Ec-EF at surface 0.30 eV
Masses e 0.043, h 0.46 m0; gap 0.75 eV; sigma 1e-15 cm2
Band bending 0.279 eV; kT 0.02585 eV
Cox = 0.941 uF/cm2, CD = 0.197 uF/cm2, A = 1.138 uF/cm2
Ceiling of Gm/omega = 0.3888 uF/cm2
  same in atomic units = 1.849e-03
Capture time tau = 9.44 us
True trap loss peak: 0.4024 Cit at omega*tau = 1.980
True peak frequency = 33.4 kHz
Dit(cm^-2eV^-1) Cit(uF/cm2) Cit/Cox true peak, raw peak(uF/cm2)
  5e+11  0.080  0.085  0.0322  0.0204
  5e+12  0.801  0.852  0.3223  0.1225
  5e+13  8.011  8.515  3.2233  0.2499
  1e+14  16.022  17.031  6.4467  0.2709
Dit, apparent Dit(cm^-2eV^-1), raw peak(kHz), dln(peak)/dln(Dit)
  5e+11  3.17e+11  36.2  0.927
  5e+12  1.90e+12  66.0  0.552
  5e+13  3.88e+12  552.7  0.141
  1e+14  4.20e+12  1233.4  0.096
Dit(cm^-2eV^-1), error of extracted peak for Cox +1% (%)
  5e+11  -0.51
  5e+12  -1.34
  5e+13  -8.98
  1e+14  -16.22
Main case: Dit = 5e13 cm^-2 eV^-1
Raw peak / ceiling = 0.643
Dit and tau both doubled: peak +8.4 %, frequency +11.6 %
|surface/gate ac voltage| at true peak = 0.146
Raw loss at true peak frequency = 0.0683 uF/cm2
Turnover Dit there = 1.03e+13 cm^-2 eV^-1
Twin Dit, same reading = 2.14e+12 cm^-2 eV^-1
Cox +5 %: extracted peak -32.5 %
Cox -5 %: extracted peak +100.4 %
Capacitance reading +1 %: extracted loss +11.2 %
Conductance reading +1 %: extracted loss +0.50 %
Simulation vs formula, largest loss error = 0.007 %
Random networks: highest loss / ceiling = 0.9999
Neglected effects, main case (rough inputs)
Fluctuation 2kT: true peak 0.237 Cit, raw 0.1892 uF/cm2
Dit slope 0.1 eV per e-fold: raw peak 0.2874 uF/cm2
Border traps (5e19 cm^-3eV^-1, 3 decades) 4.7e+12 cm^-2eV^-1
Series 20 ohm, 100 um dot, 1 MHz: loss 0.0019 uF/cm2
Oxide field change from flat band = 3.11 MV/cm
Tunnelling (2.2 eV, 0.23 m0), 1 kHz: loss 8.2e-05 uF/cm2
Hole / electron capture rate = 0.032
Bulk degeneracy shift of EF = 4.1 meV
Raw peak frequency at 250 K (CD fixed) = 37.7 kHz
\end{verbatim}
